# Why zero broadening in a finite supercell misses the dc conductivity: a numerical check

```python
# Result under test: in a finite periodic cell of a disordered metal without
# spin-orbit coupling, magnetic field or degenerate orbital levels, the
# Kubo-Greenwood dc sum tends to 0 (Gamma point) or to infinity (general twist)
# as the broadening eta -> 0; a finite metallic value needs infinite size first.
# Units: hopping t = 1, lattice constant a = 1, hbar = e = 1; spin factor 2.
# L: cell side, W: width of uniform site disorder, T: temperature (k_B T),
# kappa: twist per bond along x, v = dH/dkappa: velocity, Delta: level spacing,
# F(E,E') = (f(E)-f(E'))/(E'-E), with f the Fermi function at mu = 0.
import numpy as np
import scipy.sparse as sp
from scipy.fft import dct
from scipy.integrate import quad, solve_ivp
from scipy.constants import e as q_e, hbar

W, T, ETA_REF = 6.0, 0.1, 0.2
rng = np.random.default_rng(7)


def lattice(L):
    """x-shift matrix and the hopping along y and z, sparse and real."""
    shift = sp.csr_matrix((np.ones(L), ((np.arange(L) + 1) % L, np.arange(L))),
                          shape=(L, L))
    one = sp.identity(L, format="csr")
    hop = -(shift + shift.T)
    sx = sp.kron(shift, sp.kron(one, one)).tocsr()
    hyz = sp.kron(one, sp.kron(hop, one) + sp.kron(one, hop)).tocsr()
    return sx, hyz


def disorder(L):
    return W * (rng.random(L**3) - 0.5)


def fermi(E):
    return 0.5 * (1 - np.tanh(E / (2 * T)))


def pair_factor(E1, E2):
    """F(E1,E2) in a form that is stable for equal energies."""
    a, b = E1[:, None] / (2 * T), E2[None, :] / (2 * T)
    x = b - a
    small = np.abs(x) < 1e-7
    xs = np.where(small, 1.0, x)
    ratio = np.where(small, 1.0, np.sinh(xs) / xs)
    return ratio / (4 * T * np.cosh(a) * np.cosh(b))


def kg_sum(E, v_squared, etas, volume):
    """Kubo-Greenwood sum at zero frequency, intraband terms included."""
    weight = pair_factor(E, E) * v_squared
    gap2 = (E[:, None] - E[None, :])**2
    return np.array([2 / volume * np.sum(weight * h / (gap2 + h * h))
                     for h in etas])


def twisted(sx, rest, kappa):
    """Dense H, v = dH/dkappa and d2H/dkappa2 at twist kappa."""
    p = np.exp(-1j * kappa) * sx
    pd = p.conj().T
    return rest - p - pd, 1j * (p - pd), p + pd


def stiffness_and_drude(H, v, curv):
    """Sum f E'' and sum (-f') v_nn^2, with levels, and v in the eigenbasis."""
    E, U = np.linalg.eigh(H)
    vm = U.conj().T @ v @ U
    F = pair_factor(E, E)
    drude = np.sum(np.diag(F) * np.abs(np.diag(vm))**2)
    inter = np.sum(F * np.abs(vm)**2) - drude
    diamag = np.sum(fermi(E) * np.real(np.diag(U.conj().T @ curv @ U)))
    return diamag - inter, drude, E, vm, U


# --- Linear response against direct propagation of the density matrix ---
L = 3
sx, hyz = lattice(L)
sx_d, rest = sx.toarray(), hyz.toarray() + np.diag(disorder(L))
stiff, drude0, E, vm, U = stiffness_and_drude(*twisted(sx_d, rest, 0.0))
rate, kap0, n = 0.5, 1e-3, L**3
regular = kg_sum(E, np.abs(vm)**2, [rate], n)[0]
pole = 2 * stiff / (n * rate)
rho0 = (U * fermi(E)) @ U.conj().T


def final_velocity(amplitude):
    def rhs(time, y):
        h = twisted(sx_d, rest, amplitude * np.exp(rate * time))[0]
        r = y.reshape(n, n)
        return (-1j * (h @ r - r @ h)).ravel()
    sol = solve_ivp(rhs, (-24.0, 0.0), rho0.astype(complex).ravel(),
                    method="DOP853", rtol=1e-9, atol=1e-11, t_eval=[0.0])
    r = sol.y[:, -1].reshape(n, n)
    return np.real(np.trace(r @ twisted(sx_d, rest, amplitude)[1]))


propagated = (2 / n * (final_velocity(kap0) - final_velocity(-kap0))
              / (2 * kap0 * rate))
assert abs(propagated - pole - regular) < 2e-3 * (abs(pole) + regular)
print(f"Disorder width W = {W:.1f} t, temperature T = {T:.1f} t")
print(f"Time test, L = 3, rate eta = {rate:.1f} t, sigma in e^2/(hbar a):")
print(f"  propagated response         {propagated:.5f}")
print(f"  formula, stiffness pole     {pole:.5f}")
print(f"  formula, Kubo-Greenwood sum {regular:.5f}")
print(f"  formula, total              {pole + regular:.5f}")

# --- Twist: diagonal velocity is the band slope; twist-averaged stiffness ---
L = 4
sx, hyz = lattice(L)
sx_d, rest = sx.toarray(), hyz.toarray() + np.diag(disorder(L))
kap, step = 0.3, 1e-5
vm = stiffness_and_drude(*twisted(sx_d, rest, kap))[3]
slope = (np.linalg.eigvalsh(twisted(sx_d, rest, kap + step)[0])
         - np.linalg.eigvalsh(twisted(sx_d, rest, kap - step)[0])) / (2 * step)
assert np.max(np.abs(slope - np.real(np.diag(vm)))) < 1e-3
pairs = np.array([stiffness_and_drude(*twisted(sx_d, rest, k))[:2]
                  for k in 2 * np.pi / L * np.arange(32) / 32])
mean_stiff, mean_drude = pairs.mean(axis=0)
assert mean_drude > 0
assert abs(mean_stiff - mean_drude) < 1e-3 * mean_drude
print("Twist average over 32 twists, L = 4, in units of t a^2:")
print(f"  mean of sum f E''         {mean_stiff:.6f}")
print(f"  mean of sum (-f') v_nn^2  {mean_drude:.6f}")
print(f"  sum f E'' at Gamma alone  {pairs[0, 0]:.6f}")

# --- Power law in eta for one fixed cell, at Gamma and at a general twist ---
L = 6
sx, hyz = lattice(L)
sx_d, rest = sx.toarray(), hyz.toarray() + np.diag(disorder(L))
print("One fixed cell, L = 6, eta far below the smallest gap:")
for name, kap, expected in (("Gamma", 0.0, 1.0),
                            ("twist pi/2 across cell", np.pi / (2 * L), -1.0)):
    _, _, E, vm, _ = stiffness_and_drude(*twisted(sx_d, rest, kap))
    gap = np.min(np.diff(E))
    s = kg_sum(E, np.abs(vm)**2, [gap / 1000, gap / 100], L**3)
    power = np.log10(s[1] / s[0])
    assert abs(power - expected) < 0.02
    print(f"  {name}: smallest gap {gap:.2e} t, power of eta {power:.4f}")

# --- Disorder averages at Gamma for three cell sizes ---
etas = np.array([ETA_REF, 0.05, 0.01, 0.001, 0.0001])
x_values = np.array([0.2, 0.5, 1.0, 3.0])
samples = {6: 60, 8: 40, 10: 6}
table, spacing = {}, {}
for L, count in samples.items():
    sx, hyz = lattice(L)
    u = (sx - sx.T).tocsr()                 # v = i u at Gamma
    base = (hyz - sx - sx.T).toarray()
    stored, inside = [], 0
    total = np.zeros(len(etas))
    for _ in range(count):
        E, U = np.linalg.eigh(base + np.diag(disorder(L)))
        v2 = (U.T @ (u @ U))**2
        total += kg_sum(E, v2, etas, L**3)
        inside += np.count_nonzero(np.abs(E) < 0.5)
        if L == 8:
            stored.append((E, v2))
    table[L], spacing[L] = total / count, count / inside
    if L == 8:
        crossover = np.mean([kg_sum(E, v2, x_values * spacing[8], L**3)
                             for E, v2 in stored], axis=0)
        del stored

# --- Large cell without diagonalization: Chebyshev expansion ---
L_BIG, ORDER, GRID, SCALE, VECTORS = 20, 384, 768, 9.2, 5
nodes = SCALE * np.cos(np.pi * (np.arange(GRID) + 0.5) / GRID)
kernel = pair_factor(nodes, nodes) * ETA_REF / (
    (nodes[:, None] - nodes[None, :])**2 + ETA_REF**2)
coef = dct(dct(kernel, axis=0), axis=1) / GRID**2
coef[0] *= 0.5
coef[:, 0] *= 0.5
coef = coef[:ORDER, :ORDER]
sx, hyz = lattice(L_BIG)
u = (sx - sx.T).tocsr()


def chebyshev_vectors(h, start):
    out = np.empty((ORDER, start.size))
    out[0], out[1] = start, h @ start
    for j in range(2, ORDER):
        out[j] = 2 * (h @ out[j - 1]) - out[j - 2]
    return out


estimates = []
for _ in range(VECTORS):
    h = ((hyz - sx - sx.T + sp.diags(disorder(L_BIG))) / SCALE).tocsr()
    r = rng.choice([-1.0, 1.0], size=L_BIG**3)
    left = chebyshev_vectors(h, r)
    right = u @ chebyshev_vectors(h, u @ r).T
    estimates.append(-2 / L_BIG**3 * np.sum(coef * (left @ right)))
sigma_big = np.mean(estimates)
error_big = np.std(estimates, ddof=1) / np.sqrt(VECTORS)
for L in (8, 10):
    assert abs(table[L][0] / sigma_big - 1) < 0.12   # sampling and 1/size
for L in samples:
    assert table[L][-1] < 0.3 * sigma_big

print("Disorder-averaged Gamma sums, sigma in e^2/(hbar a):")
print("  eta/t       " + "  ".join(f"{h:8.4f}" for h in etas))
for L in samples:
    print(f"  L = {L:2d}      " + "  ".join(f"{s:8.5f}" for s in table[L]))
for L in samples:
    print(f"  L = {L:2d}: {samples[L]} samples, Delta = {spacing[L]:.5f} t")
print(f"  L = {L_BIG}, eta = {ETA_REF} t, Chebyshev: {sigma_big:.4f}"
      f" +- {error_big:.4f}")

# --- Crossover controlled by eta/Delta: random-matrix prediction ---


def form_factor(k):
    if k <= 1:
        return 1 - 2 * k + k * np.log1p(2 * k)
    return -1 + k * np.log1p(2 / (2 * k - 1))


def reduction(x):
    def g(k):
        return form_factor(k) * np.exp(-2 * np.pi * k * x)
    return 1 - 2 * (quad(g, 0, 1)[0] + quad(g, 1, 40)[0])


assert abs(reduction(10.0) - (1 - 1 / (10 * np.pi))) < 2e-3
print("Crossover, L = 8: eta/Delta, sigma_8/sigma_20(0.2 t), predicted R")
for x, s in zip(x_values, crossover):
    # tolerance: sampling noise, cell size and the eta dependence of sigma
    assert abs(s / sigma_big / reduction(x) - 1) < 0.2
    print(f"  {x:4.1f}   {s / sigma_big:.3f}   {reduction(x):.3f}")
print(f"  R(10) = {reduction(10.0):.4f}, 1 - 1/(10 pi) = {1-1/(10*np.pi):.4f}")

# --- Infinite lattice first: coherent-potential approximation ---
k1 = (np.arange(10) + 0.5) * np.pi / 10
kx, ky, kz = (g.ravel() for g in np.meshgrid(k1, k1, k1, indexing="ij"))
band = -2 * (np.cos(kx) + np.cos(ky) + np.cos(kz))
vx2 = 4 * np.sin(kx)**2
energy = np.linspace(-11, 11, 441)
dE = energy[1] - energy[0]
z = energy + 1e-3j
self_energy = np.full(energy.size, -1j)
for _ in range(80):
    G = np.mean(1 / ((z - self_energy)[:, None] - band), axis=1)
    Y = 1 / G + self_energy
    averaged = np.log((Y + W / 2) / (Y - W / 2)) / W
    new = Y - 1 / averaged
    change = np.abs(new - self_energy)
    self_energy = new
assert np.max(change[np.abs(energy) < 3]) < 1e-7
A = -np.imag(1 / ((z - self_energy)[:, None] - band)) / np.pi
overlap = (A * vx2) @ A.T / band.size
lorentz = ETA_REF / ((energy[:, None] - energy[None, :])**2 + ETA_REF**2)
cpa_eta = 2 * dE**2 * np.sum(pair_factor(energy, energy) * lorentz * overlap)
minus_df = 1 / (4 * T * np.cosh(energy / (2 * T))**2)
cpa_dc = 2 * np.pi * dE * np.sum(minus_df * np.diag(overlap))
scatter = -2 * np.imag(self_energy[energy.size // 2])
# tolerance: the approximation omits interference corrections
assert abs(cpa_eta / sigma_big - 1) < 0.2
unit = q_e**2 / (hbar * 0.25e-9)
print("Infinite lattice, CPA, sigma in e^2/(hbar a):")
print(f"  scattering rate at E = 0: {scatter:.3f} t")
print(f"  eta = {ETA_REF} t: {cpa_eta:.4f};  eta = 0: {cpa_dc:.4f}")
print(f"  unit e^2/(hbar a) for a = 0.25 nm: {unit:.4e} S/m")
print(f"  CPA dc conductivity: {cpa_dc * unit:.3e} S/m")
print(f"  CPA dc resistivity: {1e8 / (cpa_dc * unit):.0f} microohm cm")
print("OK")
```

Output:

```
Disorder width W = 6.0 t, temperature T = 0.1 t
Time test, L = 3, rate eta = 0.5 t, sigma in e^2/(hbar a):
  propagated response         0.01429
  formula, stiffness pole     -0.27284
  formula, Kubo-Greenwood sum 0.28713
  formula, total              0.01429
Twist average over 32 twists, L = 4, in units of t a^2:
  mean of sum f E''         0.427204
  mean of sum (-f') v_nn^2  0.427204
  sum f E'' at Gamma alone  -1.964116
One fixed cell, L = 6, eta far below the smallest gap:
  Gamma: smallest gap 1.70e-03 t, power of eta 1.0000
  twist pi/2 across cell: smallest gap 5.49e-03 t, power of eta -1.0000
Disorder-averaged Gamma sums, sigma in e^2/(hbar a):
  eta/t         0.2000    0.0500    0.0100    0.0010    0.0001
  L =  6       0.21459   0.18654   0.10853   0.02437   0.00268
  L =  8       0.25322   0.24246   0.17406   0.05624   0.00795
  L = 10       0.24116   0.24329   0.21622   0.11178   0.07253
  L =  6: 60 samples, Delta = 0.04237 t
  L =  8: 40 samples, Delta = 0.01759 t
  L = 10: 6 samples, Delta = 0.00901 t
  L = 20, eta = 0.2 t, Chebyshev: 0.2517 +- 0.0050
Crossover, L = 8: eta/Delta, sigma_8/sigma_20(0.2 t), predicted R
   0.2   0.448   0.408
   0.5   0.661   0.617
   1.0   0.814   0.760
   3.0   0.968   0.904
  R(10) = 0.9692, 1 - 1/(10 pi) = 0.9682
Infinite lattice, CPA, sigma in e^2/(hbar a):
  scattering rate at E = 0: 2.263 t
  eta = 0.2 t: 0.2570;  eta = 0: 0.2758
  unit e^2/(hbar a) for a = 0.25 nm: 9.7365e+05 S/m
  CPA dc conductivity: 2.686e+05 S/m
  CPA dc resistivity: 372 microohm cm
OK
```
